# Bias-Induced Infrared Strength of the Antiferroelectric Amplitude Mode: a numerical check

```python
"""
Result under test: in an antiferroelectric with polar coordinate P and antipolar
amplitude A, a static bias E0 gives the amplitude mode an infrared strength
    r = m_P * S_A = R2 * E0^2 * (1 + kappa * E0^2 + ...),
    R2 = 4 gamma^2 A_s^2 / (K^2 m_P m_A (W_P^2 - W_A^2)^2).
Energy density: a P^2/2 + b P^4/4 + alpha A^2/2 + beta A^4/4 + gamma P^2 A^2/2 - E P.
A_s: zero-bias antipolar amplitude; K = a + gamma A_s^2: inverse susceptibility.
m_P, m_A: inertias; W_P, W_A: zero-bias angular frequencies; S_j: oscillator
strengths in chi = sum_j S_j / (w_j^2 - w^2).  r is the fraction of total strength.
Internal units: SI for P, A, E and energy density; time in ps, w in rad/ps.
"""
import numpy as np
import sympy as sp
from scipy.constants import epsilon_0, k as k_boltzmann
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh
from scipy.optimize import brentq

P, A, X, E = sp.symbols("P A X E", real=True)
MV_CM = 1e8          # V/m in one MV/cm
UC_CM2 = 1e-2        # C/m^2 in one uC/cm^2
TWO_PI = 2 * np.pi

# Round model parameters
a, b = -3.0e8, 2.5e9
alpha, beta, gamma = -6.0e8, 3.75e9, 7.75e9
f_P, f_A = 2.4, 1.5              # THz, zero-bias frequencies
width_P, width_A = 0.5, 0.2      # THz, damping rates divided by 2 pi
bias = 0.1 * MV_CM

A_s = np.sqrt(-alpha / beta)
K = a + gamma * A_s**2
K_A = 2 * beta * A_s**2
W_P, W_A = TWO_PI * f_P, TWO_PI * f_A
m_P, m_A = K / W_P**2, K_A / W_A**2
masses = np.array([m_P, m_A])
rates = TWO_PI * np.array([width_P, width_A])


def landau(a_, alpha_):
    return (a_ * P**2 / 2 + b * P**4 / 4 + alpha_ * A**2 / 2
            + beta * A**4 / 4 + gamma * P**2 * A**2 / 2)


def make_model(energy, dipole, coords):
    """Gradient, Hessian and dipole derivatives; dipole = -d(total)/dE."""
    total = energy - sp.integrate(sp.expand(dipole), E)
    grad = [sp.diff(total, q) for q in coords]
    hess = [[sp.diff(g, q) for q in coords] for g in grad]
    dip = [sp.diff(dipole, q) for q in coords]
    return [sp.lambdify((coords, E), item) for item in (grad, hess, dip)]


def relax(model, start, field):
    x = np.array(start, float)
    for _ in range(40):
        x = x - np.linalg.solve(np.array(model[1](x, field), float),
                                np.array(model[0](x, field), float))
    assert np.all(np.linalg.eigvalsh(np.array(model[1](x, field), float)) > 0)
    return x


def modes(model, inertia, start, field):
    """Equilibrium, dynamic Hessian, frequencies, strengths, amplitude-mode index."""
    x = relax(model, start, field)
    n = len(inertia)
    hess = np.array(model[1](x, field), float)[:n, :n]
    w2, v = eigh(hess, np.diag(inertia))
    strength = (np.array(model[2](x, field), float)[:n] @ v)**2
    return x, hess, np.sqrt(w2), strength, int(np.argmax(v[1]**2))


def fraction(model, inertia, start, field):
    out = modes(model, inertia, start, field)
    return out[3][out[4]] * inertia[0]


energy = landau(a, alpha)
model = make_model(energy, P, (P, A))
start = (0.0, A_s)

# Derived formulas
B = gamma**2 / beta - b
D0 = W_P**2 - W_A**2
D1 = (3 * b - gamma**2 / beta) / m_P + 2 * gamma / m_A
R2 = 4 * gamma**2 * A_s**2 / (K**2 * m_P * m_A * D0**2)
kappa = (2 * B / K**3 - gamma / (beta * A_s**2 * K**2)
         - 2 * D1 / (D0 * K**2) - 3 * R2)
P_limit = np.sqrt(K / (3 * B))
E_limit = 2 * K * P_limit / 3


def closed_fraction(field):
    p = brentq(lambda q: K * q - B * q**3 - field, 0, P_limit, xtol=1e-16)
    D = D0 + D1 * p**2
    g2 = 4 * gamma**2 * p**2 * (A_s**2 - gamma * p**2 / beta) / (m_P * m_A)
    return p, 0.5 * (1 - abs(D) / np.sqrt(D**2 + 4 * g2))


# Equilibrium branch and mode strength: eigenmodes against closed forms
for field in (0.05 * MV_CM, 0.1 * MV_CM, 0.3 * MV_CM):
    p_closed, r_closed = closed_fraction(field)
    assert abs(relax(model, start, field)[0] / p_closed - 1) < 1e-9
    assert abs(fraction(model, masses, start, field) / r_closed - 1) < 1e-8
small = 0.02 * MV_CM
r_small = fraction(model, masses, start, small)
assert abs(r_small / (R2 * small**2) - 1) < 1e-3
kappa_numeric = (r_small / (R2 * small**2) - 1) / small**2
assert abs(kappa_numeric / kappa - 1) < 0.01
assert fraction(model, masses, start, 0.0) < 1e-20
exponent = np.log2(fraction(model, masses, start, 2e6)
                   / fraction(model, masses, start, 1e6))
assert abs(exponent - 2) < 2e-3

# Opposite domain, phase without antipolar order, and degenerate frequencies
x0, H0, w0, S0, iA = modes(model, masses, start, bias)
r0 = S0[iA] * m_P
assert abs(fraction(model, masses, (0, -A_s), bias) / r0 - 1) < 1e-9
para = make_model(landau(-a, -alpha), P, (P, A))
assert fraction(para, masses, (0.0, 0.0), bias) < 1e-20
masses_deg = np.array([K / W_A**2, m_A])
r_deg = fraction(model, masses_deg, start, 1e5)
assert abs(r_deg - 0.5) < 0.01

# Full nonlinear motion after a small kick of P, no damping
g0 = np.array(model[0](x0, bias), float)


def motion(t, y, damping, drive, w):
    force = -(np.array(model[0](x0 + y[:2], bias), float) - g0)
    force[0] += drive * np.cos(w * t)
    return np.concatenate([y[2:], force / masses - damping * y[2:]])


kick = 1e-7 * W_P
times = np.linspace(0, 40, 4001)
run = solve_ivp(motion, (0, 40), [0, 0, kick, 0], method="DOP853", t_eval=times,
                args=(np.zeros(2), 0.0, 0.0), rtol=1e-9, atol=1e-15)
basis = np.array([fn(w * times) for w in w0 for fn in (np.sin, np.cos)]).T
coef = np.linalg.lstsq(basis, run.y[0], rcond=None)[0]
r_motion = coef[2 * iA] * w0[iA] / kick
assert abs(r_motion / r0 - 1) < 0.005


# Damped susceptibility with the antipolar coordinate eliminated
def chi(w, hess, damping, inertia=masses):
    z = np.diag(hess) - inertia * w**2 - 1j * w * inertia * damping
    return 1 / (z[0] - hess[0, 1]**2 / z[1])


period = TWO_PI / W_A
t_drive = np.arange(30 * 64, 50 * 64) * period / 64
drive = 100.0
run = solve_ivp(motion, (0, 50 * period), np.zeros(4), method="DOP853",
                t_eval=t_drive, args=(rates, drive, W_A), rtol=1e-9, atol=1e-15)
chi_motion = 2 * np.mean(run.y[0] * np.exp(1j * W_A * t_drive)) / drive
chi_bias = chi(W_A, H0, rates)
assert abs(chi_motion / chi_bias - 1) < 1e-4

# Weak-bias change of the damped response, also at degenerate frequencies
H_zero = np.diag([K, K_A])
weak = 0.01 * MV_CM
x_weak = relax(model, start, weak)
H_weak = np.array(model[1](x_weak, weak), float)
for inertia in (masses, masses_deg):
    dynamic = H_weak - np.diag(inertia * W_A**2 + 1j * W_A * inertia * rates)
    change = np.linalg.inv(dynamic)[0, 0] - chi(W_A, H_zero, rates, inertia)
    G = 1 / (np.diag(H_zero) - inertia * W_A**2 - 1j * W_A * inertia * rates)
    p = weak / K
    predicted = G[0]**2 * ((2 * gamma * p * A_s)**2 * G[1]
                           - (3 * b - gamma**2 / beta) * p**2)
    assert abs(change / predicted - 1) < 0.005

# Absorption areas: narrow amplitude line, and total with the real damping
narrow = np.full(2, TWO_PI * 0.0005)


def area(hess, damping, lo, hi, **options):
    return quad(lambda w: 2 / np.pi * m_P * w * chi(w, hess, damping).imag,
                lo, hi, limit=500, **options)[0]


lo, hi = w0[iA] - 1.5, w0[iA] + 1.5
r_area = (area(H0, narrow, lo, hi, points=[w0[iA]])
          - area(H_zero, narrow, lo, hi))
assert abs(r_area / r0 - 1) < 0.01
total_area = area(H0, rates, 0, 50) + area(H0, rates, 50, np.inf)
assert abs(total_area - 1) < 1e-4

# Field at which polar and antipolar states have equal energy
energy_fn = sp.lambdify((P, A, E), energy - E * P)


def polar_state(field):
    return brentq(lambda q: a * q + b * q**3 - field, np.sqrt(-a / b), 2)


def energy_gap(field):
    return (energy_fn(*relax(model, start, field), field)
            - energy_fn(polar_state(field), 0.0, field))


E_switch = brentq(energy_gap, 0, 0.8 * MV_CM)
P_switch = polar_state(E_switch)
assert alpha + gamma * P_switch**2 > 0
grid_P, grid_A = np.meshgrid(np.linspace(-0.6, 0.6, 401), np.linspace(0, 0.6, 201))
assert energy_fn(*x0, bias) <= energy_fn(grid_P, grid_A, bias).min()

# Neglected couplings, each solved with its own equilibrium and modes
charge_change = 0.1
charge_ratios = []
for delta in (charge_change, -charge_change):
    variant = make_model(energy, P * (1 + delta * (A**2 / A_s**2 - 1)), (P, A))
    charge_ratios.append(fraction(variant, masses, start, bias) / r0)
    double = fraction(variant, masses, start, 2e6) / fraction(variant, masses, start, 1e6)
    assert abs(double / 4 - 1) < 2e-3
chi_el_change = 0.5
variant = make_model(energy, P + epsilon_0 * chi_el_change * E * A**2 / A_s**2, (P, A))
electronic_ratio = fraction(variant, masses, start, bias) / r0
stiffness, Q_A = 1.5e11, 0.05
strain_ratios = []
for Q_P in (0.05, -0.05):
    strained = energy + stiffness * (X - Q_P * P**2 - Q_A * A**2)**2 / 2
    variant = make_model(strained, P, (P, A, X))
    start3 = (0.0, A_s, Q_A * A_s**2)
    H_clamped = np.array(variant[1](start3, 0.0), float)
    inertia = np.array([H_clamped[0, 0] / W_P**2, H_clamped[1, 1] / W_A**2])
    strain_ratios.append(fraction(variant, inertia, start3, bias) / r0)
temperature, block = 300.0, 4e-9
P_thermal = np.sqrt(k_boltzmann * temperature / (K * block**3))

print(f"a = {a:.3g} V m/C, b = {b:.3g} V m^5/C^3")
print(f"alpha = {alpha:.3g} V m/C, beta = {beta:.3g} V m^5/C^3")
print(f"gamma = {gamma:.3g} V m^5/C^3")
print(f"zero-bias frequencies: polar {f_P} THz, antipolar {f_A} THz")
print(f"damping rates/2pi: polar {width_P} THz, antipolar {width_A} THz")
print(f"A_s = {A_s / UC_CM2:.2f} uC/cm2")
print(f"K = {K:.4g} V m/C, K_AA at zero bias = {K_A:.4g} V m/C")
print(f"B = {B:.4g} V m^5/C^3")
print(f"lattice susceptibility/eps0 at zero bias = {1 / (K * epsilon_0):.2f}")
print(f"m_P = {m_P:.4g} V m ps^2/C, m_A = {m_A:.4g} V m ps^2/C")
print(f"R2 = {R2 * MV_CM**2:.4f} (MV/cm)^-2")
print(f"kappa = {kappa * MV_CM**2:.3f} (MV/cm)^-2")
print(f"kappa from eigenmodes = {kappa_numeric * MV_CM**2:.3f} (MV/cm)^-2")
print(f"field exponent from eigenmodes, 0.01 to 0.02 MV/cm = {exponent:.4f}")
print(f"example bias = {bias / MV_CM:.2f} MV/cm")
print(f"P0 = {x0[0] / UC_CM2:.4f} uC/cm2, A0 = {x0[1] / UC_CM2:.3f} uC/cm2")
print(f"K_PP = {H0[0, 0]:.4g}, K_AA = {H0[1, 1]:.4g}, c = {H0[0, 1]:.4g} V m/C")
print(f"biased frequencies: polar {w0[1 - iA] / TWO_PI:.4f} THz, "
      f"antipolar {w0[iA] / TWO_PI:.4f} THz")
print(f"strength fraction r, eigenmodes = {100 * r0:.4f} %")
print(f"strength fraction r, R2*E0^2 = {100 * R2 * bias**2:.4f} %")
print(f"strength fraction r, nonlinear motion = {100 * r_motion:.4f} %")
print(f"strength fraction r, narrow-line area = {100 * r_area:.4f} %")
print(f"S_A/(4 pi^2 eps0) = {S0[iA] / epsilon_0 / TWO_PI**2:.3f} THz^2")
print(f"antipolar part of permittivity = {S0[iA] / epsilon_0 / w0[iA]**2:.3f}")
print("bias (MV/cm), r eigenmodes (%), R2*E^2 (%), with kappa (%):")
for level in (0.05, 0.1, 0.2, 0.3):
    F = level * MV_CM
    print(f"  {level:.2f}  {100 * fraction(model, masses, start, F):.4f}"
          f"  {100 * R2 * F**2:.4f}  {100 * R2 * F**2 * (1 + kappa * F**2):.4f}")
chi_zero = chi(W_A, H_zero, rates)
G_polar = 1 / (K - m_P * W_A**2 - 1j * W_A * m_P * rates[0])
print(f"loss eps'' at {f_A} THz, no bias = {chi_zero.imag / epsilon_0:.2f}")
print(f"loss eps'' at {f_A} THz, with bias = {chi_bias.imag / epsilon_0:.2f}")
print(f"phase of G_P^2 at {f_A} THz = {np.degrees(2 * np.angle(G_polar)):.1f} deg")
print(f"total damped absorption area times m_P = {total_area:.5f}")
print(f"degenerate undamped case at 0.001 MV/cm: r = {r_deg:.4f}")
print(f"equal-energy switching field = {E_switch / MV_CM:.3f} MV/cm")
print(f"polar-state P at that field = {P_switch / UC_CM2:.1f} uC/cm2")
print(f"stability limit of antipolar state = {E_limit / MV_CM:.3f} MV/cm")
print("neglected effects: strength relative to the model at example bias")
print(f"  relative mode charge change from zero A to A_s, +/-{charge_change}: "
      f"{charge_ratios[0]:.3f} / {charge_ratios[1]:.3f}")
print(f"  electronic susceptibility rise from zero A to A_s, {chi_el_change}: {electronic_ratio:.4f}")
print(f"  strain: stiffness {stiffness / 1e9:.0f} GPa, |Q| = {Q_A} m^4/C^2")
print(f"  clamped strain, Q_P same/opposite sign to Q_A: "
      f"{strain_ratios[0]:.3f} / {strain_ratios[1]:.3f}")
print(f"thermal rms P at fixed macroscopic field, {block * 1e9:.0f} nm cube at {temperature:.0f} K = "
      f"{P_thermal / UC_CM2:.3f} uC/cm2")
print("all good")
```

Running it gives:

```
a = -3e+08 V m/C, b = 2.5e+09 V m^5/C^3
alpha = -6e+08 V m/C, beta = 3.75e+09 V m^5/C^3
gamma = 7.75e+09 V m^5/C^3
zero-bias frequencies: polar 2.4 THz, antipolar 1.5 THz
damping rates/2pi: polar 0.5 THz, antipolar 0.2 THz
A_s = 40.00 uC/cm2
K = 9.4e+08 V m/C, K_AA at zero bias = 1.2e+09 V m/C
B = 1.352e+10 V m^5/C^3
lattice susceptibility/eps0 at zero bias = 120.15
m_P = 4.134e+06 V m ps^2/C, m_A = 1.351e+07 V m ps^2/C
R2 = 0.4057 (MV/cm)^-2
kappa = -0.889 (MV/cm)^-2
kappa from eigenmodes = -0.888 (MV/cm)^-2
field exponent from eigenmodes, 0.01 to 0.02 MV/cm = 1.9996
example bias = 0.10 MV/cm
P0 = 1.0656 uC/cm2, A0 = 39.971 uC/cm2
K_PP = 9.39e+08, K_AA = 1.198e+09, c = 6.602e+07 V m/C
biased frequencies: polar 2.4017 THz, antipolar 1.4941 THz
strength fraction r, eigenmodes = 0.4021 %
strength fraction r, R2*E0^2 = 0.4057 %
strength fraction r, nonlinear motion = 0.4021 %
strength fraction r, narrow-line area = 0.4018 %
S_A/(4 pi^2 eps0) = 2.783 THz^2
antipolar part of permittivity = 1.247
bias (MV/cm), r eigenmodes (%), R2*E^2 (%), with kappa (%):
  0.05  0.1012  0.1014  0.1012
  0.10  0.4021  0.4057  0.4021
  0.20  1.5677  1.6228  1.5651
  0.30  3.3869  3.6513  3.3593
loss eps'' at 1.5 THz, no bias = 40.29
loss eps'' at 1.5 THz, with bias = 48.32
phase of G_P^2 at 1.5 THz = 24.1 deg
total damped absorption area times m_P = 1.00000
degenerate undamped case at 0.001 MV/cm: r = 0.5000
equal-energy switching field = 0.424 MV/cm
polar-state P at that field = 40.3 uC/cm2
stability limit of antipolar state = 0.954 MV/cm
neglected effects: strength relative to the model at example bias
  relative mode charge change from zero A to A_s, +/-0.1: 0.771 / 1.259
  electronic susceptibility rise from zero A to A_s, 0.5: 0.9961
  strain: stiffness 150 GPa, |Q| = 0.05 m^4/C^2
  clamped strain, Q_P same/opposite sign to Q_A: 1.002 / 0.682
thermal rms P at fixed macroscopic field, 4 nm cube at 300 K = 0.830 uC/cm2
all good
```
